# Coupled plasmon-phonon modes of n-type GaAs: an examination question

**Question.** A uniform n-type GaAs crystal has a transverse optical phonon at 268 cm⁻¹ and, without free electrons, a longitudinal optical phonon at 292 cm⁻¹. Its free electrons have a plasma wavenumber of 292 cm⁻¹, screened by the high-frequency permittivity $\epsilon_\infty$ of the bound electrons.

Treat the crystal as isotropic, and ignore damping and the spatial dispersion of the electron response until they are asked for. The symbols $T$, $L$, $P$ denote the transverse phonon, longitudinal phonon and screened plasma angular frequencies. They are quoted as wavenumbers, that is, divided by $2\pi c$. An equation in which every term has the same power of frequency may be used directly with wavenumbers. Fields vary as $e^{i(qz-\omega t)}$.

Rough room-temperature values for the later parts are $\epsilon_\infty=10.9$, band-edge mass $m=0.067$ electron masses, mobility 3000 cm²/Vs and phonon damping rate 2.5 cm⁻¹.

## (a) From the equations of motion, find the condition for a longitudinal mode.

**Answer.** Let $u$ be the displacement of the positive ion relative to the negative ion, $M$ their reduced mass, $V$ the volume per ion pair and $Ze$ the effective charge. Let $x$ be the mean displacement of the free electrons, $n$ their density and $E$ the macroscopic field along $z$. Then

$$M\ddot u=-MT^2u+ZeE,\qquad m\ddot x=-eE .$$

The first equation has frequency $T$ when $E=0$. This is the transverse phonon at wavevectors large enough for retardation to be negligible. The displacement field contains the bound electrons, the ions and the free electrons:

$$D=\epsilon_0\epsilon_\infty E+\frac{Ze}{V}u-nex .$$

There is no external charge, so $\nabla\cdot\mathbf D=0$. For a longitudinal wave $\mathbf D$ is parallel to $\mathbf q$, and $iqD=0$ requires $D=0$.

Each time derivative gives a factor $-i\omega$, so the equations of motion yield

$$u=\frac{ZeE}{M(T^2-\omega^2)},\qquad x=\frac{eE}{m\omega^2}.$$

The electron displacement is along $E$: a free particle driven by an oscillating force moves opposite to the force, and the force here is $-eE$. Inserting both displacements gives $D=\epsilon_0\epsilon(\omega)E$, with

$$\frac{\epsilon(\omega)}{\epsilon_\infty}=1+\frac{K^2}{T^2-\omega^2}-\frac{P^2}{\omega^2},$$

$$K^2=\frac{Z^2e^2}{\epsilon_0\epsilon_\infty MV},\qquad P^2=\frac{ne^2}{\epsilon_0\epsilon_\infty m}.$$

A mode with $E\ne0$ therefore needs $\epsilon(\omega)=0$. Modes with $E=0$ do not escape this condition. At $\omega=T$ they would have $u\neq0$ and $x=0$, and at $\omega=0$ they would have $u=0$ and $x\ne0$; in both cases $D\neq0$.

Without electrons, $P=0$ and the zero lies at $\omega^2=T^2+K^2$. This is the longitudinal phonon, so $K^2=L^2-T^2$. The two measured phonon frequencies thus fix the strength of the ionic polarization, and $Z$, $M$ and $V$ are not needed separately.

## (b) Obtain the mode frequencies, and show where they lie relative to the phonons.

**Answer.** Multiply $\epsilon/\epsilon_\infty=0$ by $\omega^2(T^2-\omega^2)$:

$$\omega^2(T^2-\omega^2)+(L^2-T^2)\omega^2-P^2(T^2-\omega^2)=0 .$$

The first two terms combine to $\omega^2(L^2-\omega^2)$. Expanding and changing the overall sign gives

$$\omega^4-(L^2+P^2)\omega^2+P^2T^2=0,$$

and hence

$$\omega_\pm^2=\frac{L^2+P^2\pm\sqrt{(L^2+P^2)^2-4P^2T^2}}{2}.$$

To locate the roots, put $X=\omega^2$ and call the quadratic $F(X)$. Its values at three points are

$$F(0)=P^2T^2>0,$$
$$F(T^2)=T^4-L^2T^2=-T^2K^2<0,$$
$$F(L^2)=-P^2L^2+P^2T^2=-P^2K^2<0 .$$

Since $F$ is positive at large $X$, one root lies between $0$ and $T^2$ and the other above $L^2$. Both are real and positive for any $P>0$. Neither is at $0$ or $T^2$, so the multiplication introduced no false root. In this undamped model no longitudinal mode lies between the two phonon frequencies.

## (c) Show that the modes lie near 227 and 345 cm⁻¹. Why does the meaning of "screened" matter?

**Answer.** Here $P=L$, so the square root simplifies:

$$\sqrt{4L^4-4L^2T^2}=2LK,\qquad \omega_\pm^2=L^2\pm LK .$$

The numbers are

$$L^2=85264\ \mathrm{cm^{-2}},\qquad T^2=71824\ \mathrm{cm^{-2}},$$
$$K=\sqrt{85264-71824}=115.93\ \mathrm{cm^{-1}},\qquad LK=33852\ \mathrm{cm^{-2}} .$$

Therefore

$$\omega_-^2=85264-33852=51412\ \mathrm{cm^{-2}},$$
$$\omega_+^2=85264+33852=119116\ \mathrm{cm^{-2}},$$

$$\omega_-=226.74\ \mathrm{cm^{-1}},\qquad \omega_+=345.13\ \mathrm{cm^{-1}} .$$

To the precision of the data these are 227 and 345 cm⁻¹, or about 28.1 and 42.8 meV. The squares add up to 170528 cm⁻², which is $L^2+P^2$, as the quadratic demands. Neither mode remains at 292 cm⁻¹, although both uncoupled longitudinal oscillations have that frequency.

The plasma frequency must be screened by $\epsilon_\infty$ because the ions already appear explicitly in $\epsilon(\omega)$. Screening by the static permittivity $\epsilon_s$ would include their response in the input as well. Without electrons, part (a) gives

$$\frac{\epsilon_s}{\epsilon_\infty}=1+\frac{K^2}{T^2}=\frac{L^2}{T^2},$$

so $\epsilon_s=12.94$. If the quoted 292 cm⁻¹ had been defined with $\epsilon_s$, the value of $P$ to insert would be $292\sqrt{\epsilon_s/\epsilon_\infty}=318.1$ cm⁻¹. The modes would then be at 235.6 and 361.9 cm⁻¹. The stated result thus depends on the definition of the plasma wavenumber.

## (d) How is the motion shared between ions and electrons?

**Answer.** Use coordinates whose squared velocities give the kinetic energy density directly:

$$U=\sqrt{M/V}\,u,\qquad W=\sqrt{nm}\,x,$$

so that the kinetic energy density is $(\dot U^2+\dot W^2)/2$. The condition $D=0$ gives

$$E=-\frac{1}{\epsilon_0\epsilon_\infty}\left(\frac{Ze}{V}u-nex\right).$$

Insert this into the equations of motion. The ionic part of $E$ raises $T^2$ to $L^2$ in the first equation, and the electronic part gives the restoring force $P^2$ in the second. The cross terms have the common coefficient

$$\frac{Ze^2}{\epsilon_0\epsilon_\infty}\sqrt{\frac{n}{MVm}}=KP .$$

Taking $Z>0$, the equations become

$$\ddot U=-L^2U+KPW,\qquad \ddot W=KPU-P^2W .$$

The squared frequencies are the eigenvalues of

$$\begin{pmatrix}L^2&-KP\\-KP&P^2\end{pmatrix}.$$

Its trace is $L^2+P^2$ and its determinant is $P^2(L^2-K^2)=P^2T^2$, in agreement with part (b).

For $P=L$ the diagonal entries are equal, and the eigenvectors are $(1,1)$ for $\omega_-$ and $(1,-1)$ for $\omega_+$. Each mode has half its kinetic energy in the ions and half in the electrons. It is therefore misleading to call one of them the phonon and the other the plasmon at this density.

The signs explain the order of the frequencies. In scaled coordinates the field is proportional to $-(KU-PW)$. In the lower mode $U$ and $W$ have equal signs, so the ionic and electronic polarizations partly cancel. In the upper mode they add, and the larger field gives a stronger restoring force.

## (e) Find the limits of low and high electron density, and the smallest separation of the modes.

**Answer.** Vary $P$ at fixed $T$ and $L$. As $P\to0$, the quadratic tends to $X(X-L^2)=0$, so $\omega_+\to L$. The product of the roots in $X$ is $P^2T^2$, hence

$$\omega_-=\frac{PT}{\omega_+}\longrightarrow P\frac TL=P\sqrt{\frac{\epsilon_\infty}{\epsilon_s}} .$$

The lower mode is then a plasma oscillation screened by the static permittivity, because the ions follow a field much slower than $T$. Static screening thus emerges from the calculation in this limit and does not have to be put in.

For large $P$, divide the quadratic by $P^2$ and keep $X$ finite. This leaves $-X+T^2=0$, so $\omega_-\to T$. The product rule then gives $\omega_+\to P$. The electrons respond fast enough to cancel the field of the ionic motion, and the longitudinal phonon loses the extra restoring force that had raised it from $T$ to $L$.

The separation follows from the sum and product of the roots:

$$(\omega_+-\omega_-)^2=L^2+P^2-2PT=(P-T)^2+K^2 .$$

It is smallest at $P=T$, where it equals $K=115.93$ cm⁻¹. For the given crystal, $P-T=24$ cm⁻¹ and the separation is 118.39 cm⁻¹. Equal energy sharing and smallest separation therefore occur at different densities, $P=L$ and $P=T$. For a fixed electron mass the first density is 19 percent higher, because $n\propto P^2$.

## (f) What electron density does the plasma wavenumber imply?

**Answer.** For a parabolic band, the definition of $P$ gives

$$n=\frac{\epsilon_0\epsilon_\infty m}{e^2}\left(2\pi c\times292\ \mathrm{cm^{-1}}\right)^2=6.94\times10^{17}\ \mathrm{cm^{-3}} .$$

At this filling the conduction band is no longer accurately parabolic. A simple correction writes the band energy $\mathcal E$ as

$$\mathcal E(1+\alpha\mathcal E)=\eta,\qquad \eta=\frac{\hbar^2k^2}{2m},$$

with $\alpha=0.6$ eV⁻¹ as a rough value. An electron's acceleration is set by the band curvature, so in an isotropic band $1/m$ is replaced by the average of $\nabla_k^2\mathcal E/(3\hbar^2)$ over the occupied states. With $s=\sqrt{1+4\alpha\eta}$,

$$\mathcal E=\frac{s-1}{2\alpha},\qquad \frac{d\mathcal E}{d\eta}=\frac1s,\qquad \frac{d^2\mathcal E}{d\eta^2}=-\frac{2\alpha}{s^3}.$$

Using $\nabla_k^2\eta=3\hbar^2/m$ and $|\nabla_k\eta|^2=2\hbar^2\eta/m$, the chain rule gives

$$\frac{1}{m_{\rm opt}}=\frac1m\left\langle\frac1s-\frac{4\alpha\eta}{3s^3}\right\rangle .$$

With Fermi occupation at 300 K, and the density adjusted to keep $P=292$ cm⁻¹, this gives $m_{\rm opt}=0.0736$ electron masses and $n=7.63\times10^{17}$ cm⁻³. That is about 10 percent more than the parabolic estimate. The mode frequencies do not change, because $P$ was held fixed. If the density were the given quantity, the heavier mass would lower $P$ and both modes would move.

## (g) How does damping change the modes?

**Answer.** Give the ions a damping rate $G$ and the electrons a rate $g$, adding $G\dot U$ and $g\dot W$ to the left sides of the equations in part (d). Let $a$ be a normalized undamped eigenvector with frequency $\omega_j$. Project the damped equations on $a$. The change of the eigenvector contributes in second order only, because it is multiplied by $\omega_j^2-\omega^2$ or by a damping rate, each already of first order. What remains is

$$\omega_j^2-\omega^2-i\omega\gamma_j=0,\qquad \gamma_j=a_U^2G+a_W^2g .$$

To first order $\omega=\omega_j-i\gamma_j/2$, so $\gamma_j=-2\,\mathrm{Im}\,\omega$ is the full width. It is the mean of the two rates, weighted by the kinetic energy shares.

The mobility $\mu$ gives $g=e/(m\mu)$, or 46.5 cm⁻¹ after division by $2\pi c$. Here $m$ is the band-edge mass; the heavier optical mass of part (f) would give 42.3 cm⁻¹ and reduce the mode widths calculated next by about 2 cm⁻¹. This assumes that the scattering rate at the mode frequency equals the one that limits the dc mobility. With equal shares,

$$\gamma_\pm\approx\frac{46.5+2.5}{2}=24.5\ \mathrm{cm^{-1}} .$$

Without the first-order approximation, one solves for the complex zeros of

$$\frac{\epsilon}{\epsilon_\infty}=1+\frac{K^2}{T^2-\omega^2-iG\omega}-\frac{P^2}{\omega(\omega+ig)} .$$

Their real parts are 227.2 and 343.7 cm⁻¹, and their full widths 24.7 and 24.3 cm⁻¹. The widths are much smaller than the separation, so the two modes remain distinct.

A film much thinner than the wavelength can absorb at these modes when infrared light polarized in the plane of incidence arrives obliquely. The normal component of $D$ is continuous at the surface, and the normal field inside is $D/(\epsilon_0\epsilon)$. The absorbed power density due to this component is

$$\tfrac12\omega\epsilon_0\,\mathrm{Im}(\epsilon)|E|^2=\frac{\omega|D|^2}{2\epsilon_0}\,\mathrm{Im}\!\left(-\frac1\epsilon\right).$$

The loss function $\mathrm{Im}(-1/\epsilon)$ peaks at 225.2 and 344.3 cm⁻¹. A peak on the real frequency axis need not coincide with the real part of a complex zero, but here both stay within 2 cm⁻¹ of the undamped result.

The field parallel to the surface is absorbed as well. For a film in air, thin enough to leave the incident field nearly unchanged, the ratio of normal-field to parallel-field absorption is $\tan^2\theta/|\epsilon|^2$, where $\theta$ is the angle of incidence measured from the normal. At 60° it is about 2.5 at the upper loss peak but only 0.21 at the lower one. At 60° most of the absorption at the upper loss peak therefore comes from the normal field. At the lower peak most of it comes from the parallel field, mainly through the free electrons, until $\theta$ exceeds about 75°. The parallel field also excites the transverse phonon, which gives the strongest line of such a film at 60°, near 268 cm⁻¹. The parallel-field absorption also forms a sloping background, so at 60° the lower maximum of the total absorption lies near 223 cm⁻¹ rather than at the loss peak. These thin-film statements hold up to a thickness of about 0.1 μm. The 1 μm film of part (h) already alters the incident field: solving the wave equation for a free 1 μm slab at 60° gives ratios of about 2.0 and 0.25 and a lower maximum near 224 cm⁻¹, and the transverse phonon line saturates to about the same strength as the upper-mode line.

## (h) When may the wavevector be neglected? Compare a 1 μm film with Raman backscattering at 785 nm.

**Answer.** Electrons with velocity $v_z$ feel the field at the shifted frequency $\omega-qv_z$. Without collisions their displacement is $eE/[m(\omega-qv_z)^2]$, so the electron term in $\epsilon/\epsilon_\infty$ becomes

$$-P^2\left\langle\frac1{(\omega-qv_z)^2}\right\rangle .$$

For $qv_z\ll\omega$, expand in $qv_z/\omega$. The linear term vanishes by symmetry, and isotropy gives $3\langle v_z^2\rangle=\langle v^2\rangle$:

$$\left\langle\frac1{(\omega-qv_z)^2}\right\rangle\approx\frac1{\omega^2}\left(1+\frac{B}{\omega^2}\right)\approx\frac1{\omega^2-B},\qquad B=q^2\langle v^2\rangle .$$

The condition $\epsilon=0$ now reads $(L^2-X)(X-B)=P^2(T^2-X)$, or

$$X^2-(L^2+P^2+B)X+L^2B+P^2T^2=0 .$$

This is the characteristic equation of the matrix in part (d) with $P^2$ replaced by $P^2+B$ in the electron entry alone. To first order, $\omega_j^2$ rises by the electron share times $B$. With a share of one half, the frequency rises by $B/(4\omega_j)$.

At 300 K the parabolic band with the density of part (f) has a mean kinetic energy of 49.4 meV and a root-mean-square speed $v_{\rm rms}=5.09\times10^5$ m/s. For comparison, $k_BT_{\rm abs}=25.9$ meV, with $T_{\rm abs}$ the absolute temperature, and the zero-temperature Fermi energy is 42.7 meV. Neither the classical nor the zero-temperature limit applies, so the Fermi distribution was used in full.

For the film, take the lowest standing wave across its thickness, $q=\pi/d=3.14\times10^6$ m⁻¹. Then $B=72.1$ cm⁻², and

$$\delta\omega_-\approx\frac{72.1}{4\times226.74}=0.080\ \mathrm{cm^{-1}},\qquad
\delta\omega_+\approx\frac{72.1}{4\times345.13}=0.052\ \mathrm{cm^{-1}} .$$

The zeros found with the full velocity average show the same shifts to these digits. The nonparabolic band of part (f), at the same $P$, would make the shifts roughly 15 percent smaller. In either case they are negligible beside the widths.

For Raman backscattering the wavevector is $4\pi N/\lambda$, where $N$ is the refractive index at the laser wavelength. With the rough value $N=3.7$ it is $5.92\times10^7$ m⁻¹, and for the lower mode $qv_{\rm rms}/\omega_-=0.71$. The expansion is then unsafe. Electrons with $v_z=\omega_-/q$ move with the wave and can take energy from it. Since $\langle v_z^2\rangle=\langle v^2\rangle/3$, this speed is $\sqrt3/0.71\approx2.4$ times the root-mean-square value of $v_z$. Such electrons belong to the tail of the thermal distribution, but the tail is not empty there. The pair 227 and 345 cm⁻¹ should therefore not be carried over to this Raman experiment without a calculation at finite wavevector.

**Comparison with a real film.** The phonon wavenumbers, mass and permittivity are rough room-temperature values for GaAs, and the density is that of a heavily doped layer. Of the neglected effects estimated here for the infrared film, damping changes the longitudinal modes most: it gives widths of about 25 cm⁻¹ and moves the peaks of the loss function down by 1.5 and 0.8 cm⁻¹ from the undamped modes. The measured absorption maxima depend in addition on the angle of incidence and the thickness, as noted in part (g). The model also assumes a uniform electron density. A real layer can be depleted near its surfaces, and that effect has not been estimated here. The main computed values are listed in the numerical output below; the film absorption ratios and angles and the nonparabolic corrections to the widths and shifts are not among them.

## Computed results

```
Inputs T, L, P: 268, 292, 292 per cm
High-frequency permittivity (rough): 10.9
Band-edge mass (rough): 0.067 electron masses
L^2 = P^2: 85264 per cm^2
T^2: 71824 per cm^2
L^2 + P^2: 170528 per cm^2
P^2 T^2: 6.12400e+09 per cm^4
K = sqrt(L^2 - T^2): 115.93 per cm
L K: 33852 per cm^2
Squared modes: 51412, 119116 per cm^2
Modes, closed formula: 226.74, 345.13 per cm
Modes, zeros of permittivity: 226.74, 345.13 per cm
Modes, mechanical matrix: 226.74, 345.13 per cm
Modes: 28.11, 42.79 meV
Mode separation: 118.39 per cm
Electron energy share: 0.500, 0.500
Effective ion charge from L and T: 2.20 e
Electron density, parabolic band: 6.94e+17 per cm^3
Static permittivity: 12.94
If 292 used static screening, P becomes: 318.1 per cm
Modes in that case: 235.6, 361.9 per cm
Mobility (rough): 3000 cm2/Vs
Electron damping rate: 46.5 per cm
Phonon damping rate (rough): 2.5 per cm
Damped modes, real part: 227.2, 343.7 per cm
Damped modes, full width: 24.7, 24.3 per cm
Width from energy shares: 24.5 per cm
Loss-function peaks: 225.2, 344.3 per cm
Temperature: 300 K; kT: 25.9 meV
Fermi energy at zero temperature: 42.7 meV
Chemical potential at 300 K: 26.3 meV
Mean kinetic energy at 300 K: 49.4 meV
Root-mean-square speed: 5.09e+05 m/s
Film thickness: 1.0 micrometre
Film wavevector pi/d: 3.14e+06 per m
B for the film: 72.1 per cm^2
Film wavevector shifts: 0.080, 0.052 per cm
Raman laser: 785 nm; index (rough): 3.7
Raman backscattering wavevector: 5.92e+07 per m
Raman ratio q v_rms / w, lower mode: 0.71
Nonparabolicity (rough): 0.6 per eV
Mean optical mass, nonparabolic: 0.0736 electron masses
Density for P = 292, nonparabolic: 7.63e+17 per cm^3
Density increase: 9.9 percent
```
